# Exponential screening of diffusing adatoms between long absorbing island branches: test program

```python
"""
Screening of diffusing adatoms between two absorbing branches (gap W).
Result under test: density supplied from the mouth decays with depth z as
exp(-pi z/W); uniform deposition F adds the local profile F x (W-x)/(2 D).
For a periodic comb of thin branches fed from far in front:
  density           n = (G W/pi) Re arccosh(exp(-pi (z + i x)/W))
  landing beyond z  P = (2/pi) arcsin(exp(-pi z/W))
With deposition and a zero-flux line at distance L in front of the tips
(L at least about W/2; the error falls off exponentially with L/W):
  excess amplitude  A = (F W/(pi D)) (L - (W/pi)(1 - ln 2))
Symbols: x across the gap, z depth behind the tips (negative in front),
D diffusion coefficient, G density gradient far in front.
The numerical solutions use W = 1, F/D = 1 and G = 1.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags, identity, kron
from scipy.sparse.linalg import splu, spsolve

FRONT = 3    # L / W
DEPTH = 3    # depth of the numerical channel / W
pi = np.pi


def solve_comb(n_gap, half_branch=0.0):
    """Finite-volume solution on half a period; mirror outer boundaries."""
    nb = round(half_branch * n_gap)
    cols = nb + n_gap // 2 + 1
    rows = (FRONT + DEPTH) * n_gap + 1
    x = (np.arange(cols) - nb) / n_gap
    z = np.arange(rows) / n_gap - FRONT
    index = np.arange(rows * cols).reshape(rows, cols)
    wc, wr = np.ones(cols), np.ones(rows)
    wc[[0, -1]] = 0.5
    wr[[0, -1]] = 0.5
    a = np.concatenate([index[:, :-1].ravel(), index[:-1].ravel()])
    b = np.concatenate([index[:, 1:].ravel(), index[1:].ravel()])
    g = np.concatenate([np.repeat(wr, cols - 1), np.tile(wc, rows - 1)])
    lap = coo_matrix((np.concatenate([g, g, -g, -g]),
                      (np.concatenate([a, b, a, b]),
                       np.concatenate([a, b, b, a]))),
                     shape=(rows * cols, rows * cols)).tocsr()
    absorbing = (x[None, :] <= 1e-12) & (z[:, None] >= -1e-12)
    free = np.flatnonzero(~absorbing.ravel())
    lu = splu(lap[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A")
    source = np.outer(wr, wc) / n_gap**2
    top = np.zeros((rows, cols))
    top[0] = wc / n_gap
    fields = []
    for rhs in (source, top):
        full = np.zeros(rows * cols)
        full[free] = lu.solve(rhs.ravel()[free])
        fields.append(full.reshape(rows, cols))
    return dict(N=n_gap, x=x, z=z, wc=wc, wr=wr, hb=half_branch,
                dep=fields[0], far=fields[1])


def row(s, depth):
    return round((depth + FRONT) * s["N"])


def first_mode(s, name, depth):
    """Amplitude of sin(pi x) at a given depth, local profile removed."""
    gap = s["x"] >= 0
    x = s["x"][gap]
    line = s[name][row(s, depth)][gap].copy()
    if name == "dep":
        line -= x * (1 - x) / 2
    weight = np.ones(x.size)
    weight[-1] = 0.5
    return 4 * np.sum(weight * line * np.sin(pi * x)) / s["N"]


def landing_fraction(s, depth):
    j = row(s, depth)
    flow = np.sum(s["wc"] * (s["far"][j - 1] - s["far"][j + 1])) / 2
    return flow / (0.5 + s["hb"])


def crossover(s):
    """Depth at which the centre-line excess equals the local density."""
    sel = (s["z"] >= 0) & (s["z"] <= 2)
    excess = s["dep"][sel, -1] - 0.125
    return np.interp(-0.125, -excess, s["z"][sel])


def decay_rate(s, name):
    return np.log(first_mode(s, name, 0.5) / first_mode(s, name, 1.5))


def observables(s):
    quarter = s["N"] // 4
    return np.array([
        first_mode(s, "far", 0.5) * np.exp(pi / 2),
        first_mode(s, "dep", 0.5) * np.exp(pi / 2),
        landing_fraction(s, 0.5),
        landing_fraction(s, 1.0),
        s["far"][row(s, 0.5), 1] * s["N"],
        s["far"][row(s, -0.25), quarter],
        s["far"][row(s, 0.25), -1]])


# --- Full comb: remove the first- and second-order grid errors.
grids = [solve_comb(n) for n in (32, 64, 128)]
v = [observables(s) for s in grids]
r1, r2 = 2 * v[1] - v[0], 2 * v[2] - v[1]
numeric = (4 * r2 - r1) / 3
shift = (1 - np.log(2)) / pi


def landing(depth):
    return 2 / pi * np.arcsin(np.exp(-pi * depth))


formula = np.array([
    1 / pi,
    (FRONT - shift) / pi,
    landing(0.5),
    landing(1.0),
    1 / np.sqrt(np.exp(pi) - 1),
    np.arccosh(np.exp(-pi * (-0.25 + 0.25j))).real / pi,
    np.arcsinh(np.exp(-pi / 4)) / pi])
assert np.all(np.abs(numeric / formula - 1) < 2e-3), (numeric, formula)
shift_numeric = FRONT - pi * numeric[1]
assert abs(shift_numeric - shift) < 3e-3, (shift_numeric, shift)

fine = grids[-1]
rate_far, rate_dep = decay_rate(fine, "far"), decay_rate(fine, "dep")
assert abs(rate_far / pi - 1) < 3e-4 and abs(rate_dep / pi - 1) < 3e-4
z_cross = np.log(8 * (FRONT - shift) / pi) / pi
z_cross_numeric = crossover(fine)
assert abs(z_cross_numeric - z_cross) < 0.01  # grid error and higher modes

# --- Random walkers: crossing flux is the probability of landing deeper.
cells, walkers = 16, 60000
rng = np.random.default_rng(7)
wx = rng.integers(0, cells, walkers)
wz = np.full(walkers, -cells)
step_x, step_z = np.array([1, -1, 0, 0]), np.array([0, 0, 1, -1])
landed = []
while wx.size:
    d = rng.integers(0, 4, wx.size)
    wx = (wx + step_x[d]) % cells
    wz = np.abs(wz + step_z[d] + cells) - cells
    hit = (wx == 0) & (wz >= 0)
    landed.append(wz[hit])
    wx, wz = wx[~hit], wz[~hit]
landed = np.concatenate(landed)
walk = np.mean(landed > cells // 2) + 0.5 * np.mean(landed == cells // 2)
walk_grid = landing_fraction(solve_comb(cells), 0.5)
walk_error = np.sqrt(walk_grid * (1 - walk_grid) / walkers)
assert abs(walk - walk_grid) < 4 * walk_error, (walk, walk_grid)

# --- An antisymmetric mouth density must decay twice as fast.
m = 64
nx, nz = m - 1, 2 * m - 1


def second_difference(n):
    return diags([-np.ones(n - 1), 2 * np.ones(n), -np.ones(n - 1)],
                 [-1, 0, 1])


channel = (kron(identity(nz), second_difference(nx))
           + kron(second_difference(nz), identity(nx))).tocsc()
xs = np.arange(1, m) / m
mouth = np.zeros((nz, nx))
mouth[0] = xs * (1 - xs) * (1 - 2 * xs)
odd = spsolve(channel, mouth.ravel()).reshape(nz, nx)
rate_odd = 2 * np.log(odd[m // 2 - 1, m // 4 - 1] / odd[m - 1, m // 4 - 1])
assert abs(rate_odd / (2 * pi) - 1) < 3e-3

# --- Example: rough hopping values for Pt on Pt(111), illustrative lengths.
W, T = 3.0, 200.0                    # nm, K
L = FRONT * W                        # nm
branch = W / 4                       # nm
a_hop = 0.277                        # nm, nearest-neighbour distance
barrier, attempt = 0.26, 5e12        # eV, total attempts per second
flux_ml = 1e-3                       # monolayers per second
extra_barrier = 0.02                 # eV, hypothetical attachment barrier
kT = constants.k * T / constants.e
hop = attempt * np.exp(-barrier / kT)
D = hop * a_hop**2 / 4
sites = 2 / (np.sqrt(3) * a_hop**2)
F = flux_ml * sites
amplitude = F * W / (pi * D) * (L - shift * W)
local_density = F * W**2 / (8 * D)

# --- Neglected effects.
thick = solve_comb(128, branch / (2 * W))
rate_thick = decay_rate(thick, "far")
assert abs(rate_thick / pi - 1) < 3e-4
row_gap = np.sqrt(3) * a_hop / 2
k = pi / W


def hexagonal_balance(q):
    return (2 * np.cosh(q * a_hop) + 4 * np.cos(k * row_gap)
            * np.cosh(q * a_hop / 2) - 6)


lattice_ratio = brentq(hexagonal_balance, 0.5 * k, 1.5 * k, xtol=1e-14) / k
ell = row_gap * (np.exp(extra_barrier / kT) - 1)


def slow_edge(t):
    """t = q W/2 for the condition q ell tan(q W/2) = 1."""
    return 2 * ell / W * t * np.sin(t) - np.cos(t)


slow_ratio = brentq(slow_edge, 1e-6, pi / 2) / (pi / 2)
chain = 400
spacing = 1 / (chain + 1)
end_hop = 1 / (1 + ell / W / spacing)
diagonal = np.full(chain, 2.0)
diagonal[[0, -1]] = 1 + end_hop
lowest = eigh_tridiagonal(diagonal, -np.ones(chain - 1), select="i",
                          select_range=(0, 0), eigvals_only=True)[0]
slow_chain = np.sqrt(lowest) / spacing / pi
assert abs(slow_chain / slow_ratio - 1) < 1e-3
tip_speed = flux_ml * L * (W + branch) / branch
moving = tip_speed * W / (2 * pi * D)
ahead = fine["z"] < 0
weights = np.outer(fine["wr"][ahead], fine["wc"])
occupancy = (2 * np.sum(weights * fine["dep"][ahead]) / fine["N"]**2
             * F / D * W**4)
arrivals = 0.1 * sites * W * L

# --- Output.
print("TESTS (W = 1, F/D = 1, G = 1)")
print(f"decay rate x W, far supply: {rate_far:.5f}; pi = {pi:.5f}")
print(f"decay rate x W, excess with deposition: {rate_dep:.5f}")
print(f"decay rate x W, antisymmetric mouth: {rate_odd:.4f}")
names = ["amplitude, far supply", "amplitude, deposition",
         "landing beyond 0.5 W", "landing beyond 1 W",
         "wall gradient at 0.5 W", "density x=0.25 z=-0.25",
         "centre density z=0.25"]
for name, num, form in zip(names, numeric, formula):
    print(f"{name}: grid {num:.5f}, formula {form:.5f}")
print(f"shift of L, in W: grid {shift_numeric:.4f}, formula {shift:.4f}")
print(f"crossover z*/W: grid {z_cross_numeric:.4f}, formula {z_cross:.4f}")
print(f"walkers beyond 0.5 W: {walk:.4f} +- {walk_error:.4f}"
      f", same coarse grid {walk_grid:.4f}")
print("EXAMPLE (rough hopping values for Pt on Pt(111), illustrative lengths)")
print(f"gap W = {W:.2f} nm, front L = {L:.2f} nm, branch {branch:.2f} nm")
print(f"T = {T:.0f} K, kT = {kT:.5f} eV, barrier = {barrier:.2f} eV")
print(f"attempt rate = {attempt:.1e} 1/s, hop length = {a_hop:.3f} nm")
print(f"total hop rate = {hop:.3e} 1/s, D = {D:.3e} nm^2/s")
print(f"site density = {sites:.2f} nm^-2")
print(f"flux = {flux_ml:.4f} ML/s = {F:.5f} nm^-2 s^-1")
print(f"decay length W/pi = {W / pi:.4f} nm")
print(f"excess amplitude A = {amplitude:.3e} nm^-2")
print(f"local centre density = {local_density:.3e} nm^-2")
print(f"crossover depth z* = {z_cross * W:.3f} nm")
print(f"local supply to each wall = {F * W / 2:.5f} nm^-1 s^-1")
for depth in (0.5, 1.0, 2.0):
    fall = np.exp(-pi * depth)
    print(f"z = {depth * W:.1f} nm: exp(-pi z/W) = {fall:.5f}, "
          f"landing beyond = {landing(depth):.5f}")
    print(f"  leading excess {amplitude * fall:.3e} nm^-2, "
          f"its wall supply {D * amplitude * k * fall:.3e} nm^-1 s^-1")
print("NEGLECTED EFFECTS")
print(f"thick branches: decay rate x W = {rate_thick:.5f}")
print(f"thick branches: landing beyond W = {landing_fraction(thick, 1):.4f}")
print(f"thick branches: z* = {crossover(thick) * W:.2f} nm")
print(f"hexagonal lattice: rate / (pi/W) = {lattice_ratio:.6f}")
print(f"one row ({row_gap:.3f} nm) less in W: rate up by "
      f"{100 * (W / (W - row_gap) - 1):.1f} %")
print(f"attachment barrier {extra_barrier:.2f} eV: ell = {ell:.3f} nm")
print(f"  rate / (pi/W) = {slow_ratio:.4f}, hopping chain {slow_chain:.4f}")
print(f"upper bounds: tip speed {tip_speed:.4f} nm/s, relative rate change {moving:.1e}")
print(f"mean adatom number in front cell = {occupancy:.2e}")
print(f"rough same-cell encounters in 0.1 ML at fixed L = {occupancy * arrivals:.3f}")
print(f"atoms landing on branch / in gap = {branch / W:.2f}")
print("PASS")
```

It prints:

```
TESTS (W = 1, F/D = 1, G = 1)
decay rate x W, far supply: 3.14135; pi = 3.14159
decay rate x W, excess with deposition: 3.14135
decay rate x W, antisymmetric mouth: 6.2780
amplitude, far supply: grid 0.31831, formula 0.31831
amplitude, deposition: grid 0.92384, formula 0.92384
landing beyond 0.5 W: grid 0.13331, formula 0.13331
landing beyond 1 W: grid 0.02752, formula 0.02752
wall gradient at 0.5 W: grid 0.21252, formula 0.21252
density x=0.25 z=-0.25: grid 0.47191, formula 0.47191
centre density z=0.25: grid 0.14052, formula 0.14052
shift of L, in W: grid 0.0977, formula 0.0977
crossover z*/W: grid 0.6326, formula 0.6367
walkers beyond 0.5 W: 0.1245 +- 0.0013, same coarse grid 0.1246
EXAMPLE (rough hopping values for Pt on Pt(111), illustrative lengths)
gap W = 3.00 nm, front L = 9.00 nm, branch 0.75 nm
T = 200 K, kT = 0.01723 eV, barrier = 0.26 eV
attempt rate = 5.0e+12 1/s, hop length = 0.277 nm
total hop rate = 1.404e+06 1/s, D = 2.693e+04 nm^2/s
site density = 15.05 nm^-2
flux = 0.0010 ML/s = 0.01505 nm^-2 s^-1
decay length W/pi = 0.9549 nm
excess amplitude A = 4.647e-06 nm^-2
local centre density = 6.288e-07 nm^-2
crossover depth z* = 1.910 nm
local supply to each wall = 0.02257 nm^-1 s^-1
z = 1.5 nm: exp(-pi z/W) = 0.20788, landing beyond = 0.13331
  leading excess 9.661e-07 nm^-2, its wall supply 2.724e-02 nm^-1 s^-1
z = 3.0 nm: exp(-pi z/W) = 0.04321, landing beyond = 0.02752
  leading excess 2.008e-07 nm^-2, its wall supply 5.662e-03 nm^-1 s^-1
z = 6.0 nm: exp(-pi z/W) = 0.00187, landing beyond = 0.00119
  leading excess 8.678e-09 nm^-2, its wall supply 2.447e-04 nm^-1 s^-1
NEGLECTED EFFECTS
thick branches: decay rate x W = 3.14135
thick branches: landing beyond W = 0.0186
thick branches: z* = 1.72 nm
hexagonal lattice: rate / (pi/W) = 0.999980
one row (0.240 nm) less in W: rate up by 8.7 %
attachment barrier 0.02 eV: ell = 0.526 nm
  rate / (pi/W) = 0.7506, hopping chain 0.7508
upper bounds: tip speed 0.0450 nm/s, relative rate change 8.0e-07
mean adatom number in front cell = 5.05e-04
rough same-cell encounters in 0.1 ML at fixed L = 0.021
atoms landing on branch / in gap = 0.25
PASS
```
